How Much of a Gaussian Implant Profile Lies Outside the Wafer?

**Problem**

Boron is implanted into silicon to form a shallow source/drain extension. The depth profile is modelled by the Gaussian that would describe the stopped ions if silicon filled all space. Its projected range (mean depth) is R = 6 nm, its straggle (standard deviation of depth) is s = 4 nm, and its total area is Q = 1.0 × 10¹⁵ cm⁻². Depth x is counted positive into the wafer and the surface is at x = 0, so the profile is centred 1.5 straggles below the surface.

(a) What fraction of the total area of this Gaussian lies outside the wafer, at x < 0?

(b) What dose, surface concentration and mean depth does the part inside the wafer have?

(c) Is the fraction found in (a) the fraction of ions that the wafer fails to keep?

**A tempting solution**

The surface is 1.5 straggles from the centre of the profile. A Gaussian holds 86.6 percent of its area within 1.5 standard deviations of its mean. The remaining 13.4 percent is farther away than the surface, so 13.4 percent of the profile lies outside the wafer.

**Where it fails**

The figure of 86.6 percent is correct, and so is the remainder. The fault is in the last clause. "Farther from the centre than the surface is" describes two regions:

x < R − 1.5 s = 0 nm  and  x > R + 1.5 s = 12 nm.

The first region is outside the wafer. The second is deep silicon, and the boron there is well inside. The tempting solution counts both tails as outside, although the wafer has a surface on one side of the profile only. Because the Gaussian is symmetric about R, the two tails are equal and the answer is too large by a factor of two.

**Solution of (a)**

The profile is

N(x) = Q / (√(2π) s) · exp[−(x − R)² / (2s²)].

The prefactor must make the total area equal to Q. To confirm it, let I be the integral of exp(−t²/2) over all t. Its square is an integral over a plane, which polar coordinates turn into

I² = ∫∫ exp[−(u² + v²)/2] du dv = 2π ∫₀^∞ ρ exp(−ρ²/2) dρ = 2π,

because the last integrand is the derivative of −exp(−ρ²/2), which rises from −1 to 0. Hence I = √(2π). With x = R + s t and dx = s dt, the area of N is Q/(√(2π) s) · s · √(2π) = Q, as required.

The fraction outside is

f = (1/Q) ∫_{−∞}^0 N(x) dx.

The same substitution sends x = 0 to t = −R/s. Writing r = R/s, and noting that the factor s from dx cancels the s in the prefactor,

f = (1/√(2π)) ∫_{−∞}^{−r} exp(−t²/2) dt.

Range and straggle now enter only through their ratio. A profile with R = 150 nm and s = 100 nm has the same outside fraction as this one.

The integrand is even, so the area to the left of −r equals the area to the right of +r. The area to the right of zero is one half. Therefore

f = 1/2 − J/√(2π),  with J = ∫₀^r exp(−t²/2) dt.

This integral has no closed form in elementary functions, but the exponential series gives it to any accuracy needed. From

exp(−t²/2) = Σ (−1)ⁿ t²ⁿ / (2ⁿ n!),  n = 0, 1, 2, …,

integration term by term, which is allowed for a power series inside its range of convergence, gives

J = Σ (−1)ⁿ r²ⁿ⁺¹ / [2ⁿ n! (2n + 1)].

The signs alternate. The size of each term relative to the one before it is

|aₙ₊₁ / aₙ| = (r²/2) (2n + 1) / [(n + 1)(2n + 3)].

For r = 1.5 the factor r²/2 is 1.125. The ratio is 0.375 at n = 0, and for n ≥ 1 it is below 1.125/2, so the terms shrink steadily. When terms alternate and shrink, successive partial sums fall on opposite sides of the limit, and the error after stopping is smaller than the first term left out.

The first eight terms at r = 1.5 are

J ≈ 1.500000 − 0.562500 + 0.189844 − 0.050851 + 0.011124 − 0.002048 + 0.000325 − 0.000045 ≈ 1.0858.

Dividing by √(2π) = 2.5066 gives 0.4332, and so

f = 0.5000 − 0.4332 = 0.0668.

**About 6.7 percent of the total area lies outside the wafer.** The first omitted term limits the error of the eight-term result for f to 2.2 × 10⁻⁶. Direct numerical integration of N(x) over x < 0 gives 0.066807, against 0.066809 from the eight terms.

The percentage needs its reference. It is 6.7 percent of the whole profile, not 6.7 percent of a tail. The half of the profile shallower than R holds half the area, so the outside part is 2f = 13.4 percent of that half. The tempting solution thus found a correct number for a different question.

**A check without the series**

The tail can be enclosed between two simple expressions. Let

φ(t) = exp(−t²/2)/√(2π),

so that f is the integral of φ from r to infinity. Since tφ(t) is the derivative of −φ(t), write φ = (1/t)(tφ) and integrate by parts:

f = φ(r)/r − ∫_r^∞ φ(t)/t² dt.

The remaining integral is positive, so f < φ(r)/r. In that integral t is never less than r, so it is smaller than f/r². This gives f > φ(r)/r − f/r², and after collecting f on the left and multiplying by r²/(r² + 1),

r φ(r)/(r² + 1) < f < φ(r)/r.

For r = 1.5, exp(−1.125) = 0.3247 and φ(r) = 0.3247/2.5066 = 0.1295. The limits are

0.059 < f < 0.087,

where the lower limit has been rounded down and the upper one up.

The result 0.067 fits and the tempting 0.134 does not.

The same inequality shows what happens when the range is many straggles. The ratio of the lower limit to the upper one is r²/(r² + 1), which tends to 1 as r grows, so f approaches φ(r)/r and falls off slightly faster than exp(−r²/2). In the opposite limit, r = 0, the profile is centred on the surface and f = 1/2. The question of what lies outside therefore matters when range and straggle are comparable, and fades quickly once the range is several straggles.

**Solution of (b)**

The dose divides into

outside: f Q = 6.7 × 10¹³ cm⁻²,

inside: (1 − f) Q = 9.3 × 10¹⁴ cm⁻².

For concentrations the straggle must be in centimetres, s = 4 × 10⁻⁷ cm. The peak is

N(R) = 10¹⁵ / (2.5066 × 4 × 10⁻⁷) = 9.97 × 10²⁰ cm⁻³,

and at the surface

N(0) = N(R) exp(−r²/2) = 9.97 × 10²⁰ × 0.3247 = 3.24 × 10²⁰ cm⁻³.

The curve is cut where it still has about a third of its peak height. That third is a ratio of heights, not of areas: the area outside is 6.7 percent of the total.

The mean depth of the part inside is the average of x = R + s t over t > −r:

⟨x⟩ = [∫_{−r}^∞ (R + s t) φ(t) dt] / (1 − f).

The first term in the bracket contributes R(1 − f). For the second, tφ is again the derivative of −φ, so its integral from −r to infinity is φ(−r) = φ(r). Hence

⟨x⟩ = R + s φ(r)/(1 − f) = 6 + 4 × 0.1295/0.9332 = 6.56 nm.

The mean moves inward by 0.56 nm because the missing part is all on the shallow side. The position of the peak stays at 6 nm. Once the profile is cut, "projected range" in the sense of the Gaussian parameter and "mean depth of the boron present" are different quantities.

A choice of normalization also has to be made. Here Q is the area of the complete Gaussian, and the wafer holds (1 − f)Q. If instead the dose known to be in the wafer is 1.0 × 10¹⁵ cm⁻², the cut curve must be multiplied by 1/(1 − f) = 1.072, and the peak becomes 1.07 × 10²¹ cm⁻³. This matters for a subsequent annealing calculation, which must start from the boron inside the wafer. Using the full Q where (1 − f)Q is meant starts it with 7.2 percent too much dopant, relative to the dose inside.

**Solution of (c)**

Not in general. The Gaussian describes where ions stop in a medium without a surface. In such a medium an ion can cross the plane x = 0 outward, collide with atoms on the far side, turn round and come to rest at positive x. In front of a real wafer there is vacuum. An ion that crosses outward meets no atoms there to turn it back, and is counted as lost. (The attraction of the surface, a few electronvolts, can hold back the slowest ions; it is neglected here.)

Consider the same ions and the same collision rules in both situations, each ion starting at x = 0 and moving inward. Up to its first outward crossing, an ion has the same history with or without material at x < 0. An ion that stops at x < 0 in the infinite medium must have crossed at some point. An ion that crossed need not stop there. Therefore

fraction lost from the wafer ≥ fraction stopped at x < 0 in the infinite medium.

The difference is made up of the ions that would have crossed and returned.

A simple random flight shows the effect. Each ion makes 20 straight steps of equal length, the first one directly inward. After each step its direction is changed at random, with a preference for small angles (the Henyey–Greenstein distribution). The mean cosine of the scattering angle, 0.923, was chosen so that the calculated ratio of mean depth to spread is 1.5; a sample of 200,000 flights gave 1.511. In that sample

stopped outside: 9.6 percent,

crossed the surface at least once: 10.7 percent,

crossed and came back to stop inside: 1.0 percent.

The returning ions are a real but minor part of the loss in this model. The flight has no energy loss along the path and no boron–silicon collision physics, so its percentages are not predictions for the implant.

The flight also shows that the ratio R/s alone does not fix the outside fraction. With nearly the same ratio, 9.6 percent stop outside instead of the Gaussian 6.7 percent. The flight's depth distribution is not Gaussian: its skewness is −0.96, which means a longer tail on the shallow side. For R/s near 1.5 that is the direction in which one expects more area outside; at much smaller ratios the effect can reverse. The comparison does not separate skewness from other differences in shape.

**The model beside a real implant**

The range and straggle used here are rough typical values for boron implanted into silicon at about 1 keV, and a dose near 10¹⁵ cm⁻² is in the regime of source/drain extensions. Real profiles are not exactly Gaussian. To gauge the effect of the shape, keep R and s fixed and replace the Gaussian by a shifted gamma distribution with a skewness of 0.5 in size. With the longer tail on the deep side the outside fraction is 4.9 percent; with the longer tail on the shallow side it is 7.7 percent. Uncertainty in the parameters has a similar effect. For a Gaussian with R/s = 1.4 the fraction is 8.1 percent, and with R/s = 1.6 it is 5.5 percent. These changes amount to one or two percentage points, so the exact figure of 6.7 percent is a property of the chosen Gaussian and not of a wafer.

The sensitivity to R/s can be read from the formula. Moving the limit of integration changes f at the rate

df/dr = −φ(r) = −0.13 at r = 1.5,

so a change of 0.1 in the ratio shifts f by about 1.3 percentage points, in agreement with the two values above.

A surface oxide takes a further share. If the outermost 1 nm of the target is oxide, and if it stops boron as silicon does, the Gaussian places 3.9 percent of Q in it. Together with the 6.7 percent outside, about 10.6 percent of Q is then missing from the silicon itself.

Sputtering is a smaller matter at this dose. With a rough yield of 0.2 silicon atoms removed per ion and a silicon density of 5.0 × 10²² cm⁻³, the surface recedes by

0.2 × 10¹⁵ / (5.0 × 10²²) = 4 × 10⁻⁹ cm = 0.04 nm.

If this layer is removed after the whole profile is in place, it carries away 0.13 percent of Q. The recession grows in proportion to dose as long as the yield stays constant, so the neglect is tied to the dose used here.

The model also leaves out channelling, in which ions travel along open directions of the crystal and stop deeper than in a disordered target. Its effect is not sized here. For a process that depends on the retained dose to within a few percent, the 6.7 percent serves as a first estimate; a collision calculation with a real surface, or a measurement of the retained dose, has to supply the rest. The main computed values appear with their units in the numerical output below.

Computed values

```
projected range R = 6.0 nm
straggle s = 4.0 nm
ratio R/s = 1.50
total area (dose) Q = 1.00e+15 cm^-2
series term n=0: +1.500000
series term n=1: -0.562500
series term n=2: +0.189844
series term n=3: -0.050851
series term n=4: +0.011124
series term n=5: -0.002048
series term n=6: +0.000325
series term n=7: -0.000045
series term n=8: +0.000006
sum of terms n=0..7 = 1.085848
that sum / sqrt(2 pi) = 0.433191
outside fraction from 8 terms = 0.066809
error bound of 8 terms = 2.2e-06
outside fraction by quadrature = 0.066807
outside fraction = 6.68 percent of total area
share of the shallow half = 13.36 percent
dose outside = 6.681e+13 cm^-2
dose inside = 9.332e+14 cm^-2
peak concentration = 9.974e+20 cm^-3
surface concentration = 3.238e+20 cm^-3
surface/peak = 0.3247
mean depth of part inside = 6.555 nm
renormalizing factor 1/(1-f) = 1.0716
peak if retained dose is Q = 1.069e+21 cm^-3
outside at R/s=1.4: 8.08 percent
outside at R/s=1.6: 5.48 percent
outside, skewness +0.5: 4.87 percent
outside, skewness -0.5: 7.69 percent
oxide thickness = 1.0 nm
share of Q in oxide = 3.88 percent
silicon atom density = 4.994e+22 cm^-3
sputter yield (rough) = 0.2 atoms per ion
surface recession = 0.040 nm
share of Q in removed layer = 0.13 percent
flight: steps = 20, ions = 200000
flight: mean scattering cosine = 0.9229
flight: sampled mean/spread = 1.511
flight: skewness = -0.96
flight: stopped outside = 9.64 percent
flight: ever crossed surface = 10.67 percent
flight: crossed and returned = 1.03 percent
```
